Why an antisite energy shifts twice as much as a vacancy energy

**Question.** A binary semiconductor AB can be grown with an excess of A or with an excess of B. Between these two limits the formation energy of a vacancy changes by the formation enthalpy of the compound, but that of an antisite changes by twice as much. Where does the factor of two come from, and when does it hold?

**Answer.**

**What the defect exchanges with its surroundings**

A defect is made by moving atoms between the crystal and reservoirs. The energy per atom at which a reservoir accepts or supplies an atom is its chemical potential, μ_A or μ_B. To make a vacancy V_A, one A atom leaves the crystal and enters the A reservoir. To make an antisite B_A, an A atom leaves in the same way, and a B atom is then taken from the B reservoir and put on the empty site.

Now change the growth conditions from A-rich to B-rich. The A reservoir is depleted, so μ_A falls, and the A atom that leaves the crystal goes to a place of lower energy. This makes the vacancy cheaper. It makes the antisite cheaper by the same amount, since the antisite also expels one A atom.

The antisite has a second gain. In the B-rich limit μ_B is higher, so the B atom that it takes in comes from a place of higher energy. If μ_B rises by as much as μ_A falls, the two gains are equal and add up. It remains to show why the two potentials move in opposite directions, and by how much.

**The crystal ties the two potentials together**

Let the compound be A_mB_n, with energy E_c per formula unit. Pressure work and thermal contributions are left out for now. A crystal in equilibrium with its surroundings can grow or dissolve by whole formula units. If a unit cost less in the crystal than in the reservoirs, the crystal would grow; if it cost more, it would dissolve. Equilibrium therefore requires

m μ_A + n μ_B = E_c.

Neither pure element may precipitate. With E_A and E_B the energies per atom of the elemental crystals, this means

μ_A ≤ E_A, μ_B ≤ E_B.

The formation enthalpy per formula unit is

H = E_c − m E_A − n E_B,

which is negative for a stable compound. In the A-rich limit μ_A = E_A, and the equilibrium condition gives

μ_B = (E_c − m E_A)/n = (H + n E_B)/n = E_B − |H|/n.

In the B-rich limit μ_B = E_B, and likewise

μ_A = (E_c − n E_B)/m = E_A − |H|/m.

From the B-rich to the A-rich limit, μ_A thus rises by |H|/m while μ_B falls by |H|/n. For AB both steps equal |H|.

**The formula**

Let a defect add ΔN_A and ΔN_B atoms to the crystal, with negative numbers for atoms removed. Let ΔE be the energy of the crystal with the defect minus that of the perfect crystal. If the defect has charge q, it has given q electrons to a reservoir at the Fermi level E_F. The formation energy is

E_f = ΔE − ΔN_A μ_A − ΔN_B μ_B + q E_F.

Here E_F is measured from the valence band edge, and ΔE contains the matching reference energy. Take the A-rich value minus the B-rich value, at fixed charge state and fixed E_F. The terms ΔE and qE_F cancel, which leaves

D = −ΔN_A (+|H|/m) − ΔN_B (−|H|/n)
= (ΔN_B/n − ΔN_A/m) |H|.

Lattice relaxation and rebonding around the defect are contained in ΔE. They affect the formation energy itself, but not its change. The cases of interest are

V_A: ΔN_A = −1, ΔN_B = 0, D = |H|/m
V_B: ΔN_A = 0, ΔN_B = −1, D = −|H|/n
B_A: ΔN_A = −1, ΔN_B = +1, D = (1/m + 1/n) |H|.

For m = n = 1 the sizes are |H|, |H| and 2|H|. The negative sign for V_B means that this vacancy is cheaper under A-rich conditions.

The factor of two therefore belongs to a 1:1 compound. For A₂B₃ with H = −1 eV per formula unit, the changes are 0.50 eV for V_A, 0.33 eV for V_B and 0.83 eV for B_A. The enthalpy must also be counted per formula unit. If it is quoted per atom, h = H/2 for AB, the same changes read 2|h| and 4|h|.

**The same result without reservoirs**

In AB, one antisite can be exchanged for two vacancies and one additional unit of perfect crystal:

B_A → 2 V_A + AB.

The atoms balance. The antisite stands for one A removed and one B added. Two vacancies stand for two A removed, and the additional unit restores one A and one B. The energy of this reaction is

2E_f(V_A) − E_f(B_A)
= 2(ΔE_V + μ_A) − (ΔE_anti + μ_A − μ_B)
= 2ΔE_V − ΔE_anti + μ_A + μ_B
= 2ΔE_V − ΔE_anti + E_c.

The potentials have dropped out. For neutral defects at a fixed temperature, whatever a change of the potentials does to E_f(V_A), it must do twice to E_f(B_A). The same holds for charged defects if the antisite carries twice the charge of the vacancy, because the terms qE_F then cancel as well. One antisite departs from the 1:1 composition as far as two vacancies do, and it is this departure to which the reservoirs respond. A pair V_A + V_B removes a whole formula unit, so its formation energy does not change at all.

**Numbers for a model of CdTe**

CdTe suits the question because it is a 1:1 compound that can be grown with excess Cd or excess Te. Let A = Cd and B = Te, and take a temperature of 850 K, so that kT = 0.07325 eV. The energies come from a simple model in which each atom is bound to its four nearest neighbours. The round parameters are −1.1 eV for a Cd–Te bond, −0.6 eV for a Te–Te bond, E_A = −1.2 eV and E_B = −2.2 eV. There are four bonds per formula unit, so

E_c = 4 × (−1.1) = −4.4 eV
H = −4.4 + 1.2 + 2.2 = −1.0 eV.

The limits are then

Cd-rich: μ_A = −1.2 eV, μ_B = −4.4 + 1.2 = −3.2 eV
Te-rich: μ_B = −2.2 eV, μ_A = −4.4 + 2.2 = −2.2 eV.

Removing a Cd atom breaks four bonds, so ΔE_V = 4.4 eV. Replacing it by Te turns four Cd–Te bonds into Te–Te bonds, so ΔE_anti = 4 × (1.1 − 0.6) = 2.0 eV. For the neutral defects,

V_Cd, Cd-rich: 4.4 − 1.2 = 3.2 eV
V_Cd, Te-rich: 4.4 − 2.2 = 2.2 eV
Te_Cd, Cd-rich: 2.0 − 1.2 + 3.2 = 4.0 eV
Te_Cd, Te-rich: 2.0 − 2.2 + 2.2 = 2.0 eV.

The vacancy changes by 1.0 eV and the antisite by 2.0 eV. Because their slopes differ, their order can change within the window. With x = μ_A − E_A, the energies are 3.2 + x and 4.0 + 2x in eV. They are equal at x = −0.8 eV. Closer to the Te-rich limit, the neutral antisite is the cheaper of the two.

For dilute defects, a site carries the defect with a probability close to exp(−E_f/kT), if defect vibrations and spin degeneracy are left out. With a lattice constant a = 0.65 nm, each sublattice has 4/a³ = 1.46 × 10²² sites per cm³. From the Cd-rich to the Te-rich limit, the density of neutral V_Cd rises from 1.55 × 10³ to 1.3 × 10⁹ cm⁻³, a factor of 8.5 × 10⁵. For neutral Te_Cd it rises from 0.03 to 2.0 × 10¹⁰ cm⁻³, a factor of 7.2 × 10¹¹, which is the square of the first. The value 0.03 cm⁻³ means that a sample of ordinary size would contain practically none.

A grower can set μ_A through the Cd vapour. For an ideal monatomic gas at fixed temperature, dμ = kT dp/p, so a fall of μ_A by 1.0 eV multiplies the pressure by exp(−1.0/0.07325). If the pressure over pure Cd is taken as roughly 60 Torr, it falls to 7 × 10⁻⁵ Torr at the Te-rich limit.

**When the Fermi level moves as well**

The formula holds E_F fixed. In an undoped crystal, the charged defects and the carriers determine E_F together, through the neutrality condition

p − n + Σ q c_q = 0,

where p and n are the hole and electron densities and c_q is the density of defects with charge q. Between the two limits E_F then shifts by ΔE_F, again Cd-rich minus Te-rich, and the change becomes

D_net = D + q ΔE_F.

To size this effect, the model is given a gap of 1.5 eV, effective masses of 0.1 (electrons) and 0.6 (holes) free-electron masses, and assumed charge-transition levels. These levels are the values of E_F at which successive charge states have equal energy. Measured from the valence band edge, V_Cd accepts electrons at 0.2 and 0.4 eV. Te_Cd gives up its first electron at 0.9 eV and its second at 0.6 eV; for V_Te these levels are 1.1 and 1.0 eV. Removing a Te atom also breaks four bonds, so neutral V_Te costs 4.4 − 3.2 = 1.2 eV in the Cd-rich limit and 4.4 − 2.2 = 2.2 eV in the Te-rich limit. For example,

E_f(V_Cd, 2−) = E_f(V_Cd, 0) + 0.2 + 0.4 − 2E_F (in eV).

The carriers follow Boltzmann statistics in parabolic bands. Solving the neutrality condition numerically by root finding gives E_F = 1.033 eV in the Cd-rich limit and 0.777 eV in the Te-rich limit, so ΔE_F = 0.256 eV. Therefore

V_Cd(2−): D_net = 1.000 − 2 × 0.256 = 0.49 eV
Te_Cd(2+): D_net = 2.000 + 2 × 0.256 = 2.51 eV.

The ratio for these two charge states is no longer two, but about five. Te_Cd(2+) is, however, the rarest charge state of the antisite in both limits. If all charge states are counted together, kT times the logarithm of the density ratio is 0.49 eV for V_Cd and 2.13 eV for Te_Cd, a ratio of about 4.4. The densities show why E_F moves. Cd-rich material contains the donor V_Te, with 1.8 × 10¹⁵ cm⁻³ in the charge state 2+ and about 2.8 × 10¹⁵ cm⁻³ in the state +, and is n-type with n = 6.4 × 10¹⁵ cm⁻³. Te-rich material contains 5.9 × 10¹⁴ cm⁻³ of V_Cd(2−), an acceptor, and is p-type with p = 1.4 × 10¹⁵ cm⁻³. A high Fermi level favours acceptors. In the Cd-rich limit it therefore offsets part of the rise in the vacancy energy, while it makes the donor Te_Cd(2+) still more expensive.

Charge also alters which defect is common. In the Te-rich limit the neutral antisite is cheaper than the neutral vacancy, yet there are only 9.7 × 10⁹ cm⁻³ of Te_Cd(2+) and about 1 × 10¹¹ cm⁻³ of Te_Cd(+), its most common charge state. Both are far fewer than V_Cd(2−). At E_F = 0.777 eV the vacancy lowers its energy by about 0.95 eV by taking up two electrons, whereas the antisite gains only 0.9 − 0.777 ≈ 0.12 eV by giving up one, and nothing by giving up two.

If a fixed density of fully ionized dopants far exceeds the densities of charged native defects and of thermally generated carriers, it sets the majority carrier density and hence E_F. The shift is then small, and the changes of |H| and 2|H| return for charged defects too. The condition must hold in both limits, and doping itself can defeat it, because moving E_F makes the native defects of opposite charge cheaper. That happens in this model: V_Cd(2−) compensates donors in the Te-rich limit, and V_Te compensates acceptors, almost fully in the Cd-rich limit and, at 10¹⁸ cm⁻³, by about half even in the Te-rich limit. With 10¹⁸ cm⁻³ of dopants, ΔE_F is 0.38 eV for donors and 0.48 eV for acceptors, larger than in the undoped crystal.

**When the limits themselves move**

The elemental limits count only if they can be reached. Suppose that a second compound AB₂ exists, with formation enthalpy −1.3 eV per formula unit, while AB keeps H = −1.0 eV. Write a = μ_A − E_A and b = μ_B − E_B. Equilibrium with AB requires a + b = −1.0 eV, and the absence of AB₂ requires a + 2b ≤ −1.3 eV. Subtracting the first from the second gives b ≤ −0.3 eV. The lower end, b = −1.0 eV, is still set by pure A. The window has shrunk to 0.7 eV, and the changes are 0.7 eV for the vacancy and 1.4 eV for the antisite. The ratio of two survives, but the changes are no longer |H| and 2|H|.

Temperature has a similar effect. At 850 K both Cd and Te are molten. Above its melting point T_m, a liquid lies below the solid in free energy by about S(T − T_m), where S is the entropy of fusion, taken as constant. With rough values of 590 K and 1.3 k_B for Cd, and 720 K and 2.9 k_B for Te (k_B is the Boltzmann constant), the upper limits of μ_A and μ_B fall by 0.029 and 0.032 eV. The changes at fixed E_F become 0.94 and 1.88 eV, and the Cd pressure at the Te-rich limit becomes 1.6 × 10⁻⁴ Torr. The remaining thermal parts of the free energies are not included.

**How this compares with real CdTe**

A temperature near 850 K is typical of CdTe films grown by close-spaced sublimation. The formation enthalpy, the lattice constant and the room-temperature gap used here are of realistic size. The bond energies and defect levels are model choices, and lattice relaxation is absent, so the individual formation energies and densities are illustrations rather than predictions. The charge balance also omits Cd_Te, interstitial atoms and all impurities.

With the parameters of this model, the moving Fermi level is a much larger correction in undoped material than the melting of the elements. It moves the change of V_Cd(2−) from 1.00 to 0.49 eV and that of Te_Cd(2+) from 2.00 to 2.51 eV (2.13 eV for the antisite summed over its charge states). These values use the limits set by the solid elements; with the molten limits they are 0.47 and 2.35 eV. The gap is smaller at growth temperature. With 1.3 eV in place of 1.5 eV and the levels held in place, the values for V_Cd(2−) and Te_Cd(2+) are 0.57 and 2.43 eV. The Te-rich crystal is then almost intrinsic, with p/n ≈ 1.2 instead of 7, so its Fermi level is set mainly by thermally generated carriers rather than by V_Cd(2−). The size of the shift depends strongly on the assumed vacancy energies: with both raised by 0.4 eV, ΔE_F falls from 0.26 to 0.05 eV, and with both lowered by 0.2 eV it rises to 0.40 eV. Smaller choices matter at the level of 0.01 eV: a spin degeneracy of two for the singly charged states gives 0.267 eV, and hole masses of 0.8 and 0.4 give 0.245 and 0.271 eV. A real film may also be grown away from equilibrium, or within only part of the window, and its defects may change again on cooling. The factor of two describes the response to the reservoirs at fixed Fermi level, not the full response of a finished film.
